# Equivalent oxide thickness of a seed layer beneath a high-permittivity dielectric

## Problem

A gate dielectric is deposited on a two-dimensional semiconductor. A seed layer, 0.5 nm thick with relative permittivity 3.9, lies on the channel. Above it lies 3 nm of a dielectric with relative permittivity 20, and the gate is on top. What is the equivalent oxide thickness of the two layers together?

The equivalent oxide thickness, or EOT, is the thickness that a single film of relative permittivity $k_{\rm ox}=3.9$, the value for silicon dioxide, would need in order to have the same capacitance per area as the actual stack.

The seed is there because of how films nucleate. The surface of a layered crystal has few sites to which a growing oxide can bond, so a film deposited directly may form separate islands. A thin layer put down first supplies such sites. We assume that both layers are closed, flat and uniform, that they respond linearly to the field, and that they contain no fixed charge. The gate is much wider than the stack is thick, so edge fields are neglected.

## A tempting solution

The total thickness is $d=0.5+3.0=3.5$ nm. Since most of it has permittivity 20, it seems reasonable to give the stack an average permittivity, weighted by thickness:

$$
\bar k=\frac{0.5\times3.9+3.0\times20}{3.5}=\frac{61.95}{3.5}=17.70 .
$$

A film of thickness $d$ and permittivity $\bar k$ has the capacitance per area $\varepsilon_0\bar k/d$, where $\varepsilon_0$ is the vacuum permittivity. Equating this to $\varepsilon_0k_{\rm ox}/\mathrm{EOT}$ gives

$$
\mathrm{EOT}=\frac{k_{\rm ox}d}{\bar k}
=\frac{3.9\times3.5\ \text{nm}}{17.70}=0.771\ \text{nm}\qquad\text{(wrong)}.
$$

## Where it fails

The last step is sound for a uniform film. The fault is in the average.

Consider an arrangement for which the average would be right. Let the two materials stand side by side between the plates, each filling the full height $d$, and let material $i$ cover a fraction $f_i$ of the area. Both then have the same voltage $V$ and the same field $V/d$. Their charges add, so the capacitance per area is

$$
C=\sum_i f_i\frac{\varepsilon_0k_i}{d}=\frac{\varepsilon_0}{d}\sum_i f_ik_i .
$$

With $f_i=t_i/d$, where $t_i$ are the layer thicknesses of our problem, the sum is $\bar k$. The average therefore describes capacitors in parallel, which share a common electric field.

In the actual stack, a field line from gate to channel crosses both layers in turn. The layers share the displacement field, not the electric field, and their voltages add. They are capacitors in series.

## The right solution

Let $t_s,k_s$ be the thickness and permittivity of the seed, and $t_h,k_h$ those of the upper film. Take the two surfaces that bound the dielectric as equipotentials, with a voltage $V$ between them and charges $\pm\sigma$ per area on them. All fields below are magnitudes, since they point the same way in both layers.

There is no free charge inside the stack, so Gauss's law requires the displacement $D$ to be the same at every height. At the gate it equals the charge per area. Hence

$$
\sigma=D=\varepsilon_0k_sF_s=\varepsilon_0k_hF_h ,
$$

where $F_s$ and $F_h$ are the electric fields in the seed and in the upper film. Each field is uniform within its layer, so the voltage is

$$
V=F_st_s+F_ht_h .
$$

Substituting $F_s=\sigma/(\varepsilon_0k_s)$ and $F_h=\sigma/(\varepsilon_0k_h)$ gives

$$
V=\frac{\sigma}{\varepsilon_0}\left(\frac{t_s}{k_s}+\frac{t_h}{k_h}\right).
$$

The capacitance per area is $C=\sigma/V$, so

$$
\frac1C=\frac1{\varepsilon_0}\left(\frac{t_s}{k_s}+\frac{t_h}{k_h}\right).
$$

For the equivalent film, $1/C=\mathrm{EOT}/(\varepsilon_0k_{\rm ox})$. Equating the two expressions and multiplying by $\varepsilon_0k_{\rm ox}$,

$$
\boxed{\mathrm{EOT}=k_{\rm ox}\left(\frac{t_s}{k_s}+\frac{t_h}{k_h}\right)} .
$$

With the given numbers,

$$
\mathrm{EOT}=3.9\left(\frac{0.5}{3.9}+\frac{3.0}{20}\right)\text{nm}
=(0.500+0.585)\ \text{nm}=1.085\ \text{nm},
$$

or 20.5 bohr. The capacitance per area is

$$
C=\frac{\varepsilon_0k_{\rm ox}}{\mathrm{EOT}}
=\frac{8.854\times10^{-12}\times3.9}{1.085\times10^{-9}}\ \frac{\text{F}}{\text{m}^2}
=3.18\ \mu\text{F/cm}^2 .
$$

The tempting answer was 29% below the correct EOT. The sign of this error does not depend on the numbers chosen. The averaging rule gives $k_{\rm ox}d^2/(t_sk_s+t_hk_h)$, so compare $d^2$ with the product

$$
(t_sk_s+t_hk_h)\left(\frac{t_s}{k_s}+\frac{t_h}{k_h}\right)
=t_s^2+t_h^2+t_st_h\left(\frac{k_s}{k_h}+\frac{k_h}{k_s}\right).
$$

Subtracting $d^2=t_s^2+t_h^2+2t_st_h$ leaves

$$
t_st_h\left(\frac{k_s}{k_h}+\frac{k_h}{k_s}-2\right)
=t_st_h\frac{(k_h-k_s)^2}{k_sk_h}\ge0 .
$$

The averaging rule thus underestimates the EOT whenever the two permittivities differ, and agrees with the series result when they are equal.

## What the result says

The seed makes up 14% of the physical thickness but 46% of the EOT. What counts is $t/k$, and the seed has a small $k$. The permittivity of a uniform 3.5 nm film with the same capacitance is $k_{\rm ox}d/\mathrm{EOT}=12.6$, well below the 17.7 of the direct average.

Two limits show what can be gained by changing each layer. If $t_s\to0$ with the upper film unchanged, the EOT tends to 0.585 nm. This is a limit of the formula; without a seed the upper film might not close, and the assumption of uniform layers would then fail. If instead $k_h\to\infty$ with the seed unchanged, the EOT tends to 0.500 nm. A better upper dielectric cannot bring the stack below the contribution of its seed.

Small changes can be read from the same formula. A seed of 0.6 nm instead of 0.5 nm raises the EOT to 1.185 nm. If the upper film had a permittivity of 16 instead of 20, its contribution would be $3.9\times3.0/16=0.731$ nm and the EOT would be 1.231 nm.

The fields show the same division. Let 0.5 V stand across the dielectric. Because $k_s=k_{\rm ox}$ here,

$$
F_s=\frac{\sigma}{\varepsilon_0k_s}=\frac{CV}{\varepsilon_0k_{\rm ox}}=\frac{V}{\mathrm{EOT}}
=\frac{0.5\ \text{V}}{1.085\ \text{nm}}=4.61\ \text{MV/cm},
$$

using $1\ \text{V/nm}=10\ \text{MV/cm}$. In the upper film,

$$
F_h=\frac{k_s}{k_h}F_s=\frac{3.9}{20}\times4.61\ \text{MV/cm}=0.90\ \text{MV/cm}.
$$

The voltage drops are 0.230 V in the seed and 0.270 V in the upper film, although the latter is six times as thick.

## From the dielectric to a transistor

The EOT belongs to the two deposited layers. The capacitance between the gate and the electrons of a real channel contains further series terms. To size them, take a monolayer of molybdenum disulfide at 300 K beneath an oxide seed and a film like hafnium oxide. The material parameters below are rough typical values, not measurements on one device.

**Density of states.** Adding electrons to the channel raises their chemical potential $\mu$, and this uses up part of the gate voltage. For a parabolic band in two dimensions with effective mass $m$ and degeneracy $g$, counting spin and valleys, the number of states per area with wavevector below $q$ is $gq^2/(4\pi)$. With $E=\hbar^2q^2/(2m)$ this is $gmE/(2\pi\hbar^2)$, so the density of states is constant:

$$
\rho=\frac{gm}{2\pi\hbar^2}.
$$

For $m=0.5$ electron masses and $g=4$ it is $4.18\times10^{14}\ \text{eV}^{-1}\text{cm}^{-2}$. At temperature $T$ the electron density is

$$
n=\rho\int_0^\infty\frac{dE}{1+e^{(E-\mu)/k_BT}}
=\rho k_BT\ln\left(1+e^{\mu/k_BT}\right).
$$

Differentiation gives $dn/d\mu=\rho\,e^{\mu/k_BT}/(1+e^{\mu/k_BT})$. The expression for $n$ gives $1+e^{\mu/k_BT}=e^{n/\rho k_BT}$, so with $e$ the elementary charge the quantum capacitance is

$$
C_q=e^2\frac{dn}{d\mu}=e^2\rho\left(1-e^{-n/\rho k_BT}\right).
$$

If all the charge $CV$ at 0.5 V is carried by mobile electrons, then $n=CV/e=9.9\times10^{12}\ \text{cm}^{-2}$. With $k_BT=0.02585$ eV this gives $C_q=40.2\ \mu\text{F/cm}^2$.

Apart from a constant, the total voltage is $en/C+\mu/e$. Its derivative with respect to the charge $en$ is $1/C+1/C_q$, so the two capacitances are in series. The added equivalent thickness is $\varepsilon_0k_{\rm ox}/C_q=0.086$ nm. It applies to small changes of voltage about this density; at lower density $C_q$ is smaller and the term is larger.

**Gap and position of the charge.** If the seed does not bond to the channel, some extra space may remain between them. Treated as 0.1 nm of vacuum, it adds $3.9\times0.1/1=0.390$ nm. The electrons also lie inside the channel, not on its surface. Placing them at the middle of a layer 0.65 nm thick, with permittivity 6, adds $3.9\times0.325/6=0.211$ nm. A bulk permittivity is a crude notion over such distances, so these two terms indicate a size and no more.

**Size of the corrections.** With the three terms included, the equivalent thickness between gate and electrons, for small changes of voltage about the density above, is about 1.8 nm instead of 1.085 nm. At this density the largest correction comes from the assumed gap, and it would vanish for a seed in close contact. At $10^{12}\ \text{cm}^{-2}$ the density-of-states term would be 0.58 nm and exceed that of the gap. A continuous 0.5 nm seed is itself at the thin end of what can be made, being only an atomic layer or two thick. Islands or pinholes would break the assumption of uniform layers, and the series formula could not then be used with a single seed thickness.

## Breakdown and leakage

The EOT fixes the capacitance, but it does not say whether the film will insulate. Take rough breakdown fields of 10 MV/cm for the seed and 4 MV/cm for the upper film. Fields are proportional to voltage, so the seed reaches its limit at

$$
V=0.5\ \text{V}\times\frac{10}{4.61}=1.09\ \text{V},
$$

while the upper film would reach its own at 2.23 V if the seed stayed intact. With these values the seed reaches its limit first, even though its material has the higher breakdown field. This need not be the end of the stack. If the seed then conducts, the whole 1.09 V falls across the 3 nm upper film, where the field becomes 3.6 MV/cm, still slightly below the assumed limit. Films this thin need not break down at the fields found for thicker ones, so the voltages are only a guide.

Electrons can also tunnel. Let $\Phi(x)$ be the height of the barrier above the electron's energy at depth $x$, and $m_b(x)$ the effective mass in the barrier. The WKB approximation for the transmission probability is

$$
P\approx\exp\left[-\frac{2}{\hbar}\int\sqrt{2m_b(x)\Phi(x)}\,dx\right].
$$

At zero voltage we take barriers of 3.0 eV in the seed and 1.5 eV in the upper film, with masses of 0.4 and 0.2 electron masses. The applied voltage tilts them. Across the seed the barrier falls from 3.0 to 2.77 eV; across the upper film it falls from 1.27 to 1.00 eV. Numerical integration gives $P=1.8\times10^{-9}$.

To turn this into a current, picture an electron bouncing across the channel thickness $w=0.65$ nm. In the lowest state of a box its momentum is $\pi\hbar/w$, so its speed is $\pi\hbar/(mw)$, if the mass of 0.5 is also used for this direction. A monolayer has no band mass across its thickness, so this picture only sets a scale for the rate. It meets the upper face once per round trip of length $2w$, at the rate

$$
\nu=\frac{\pi\hbar}{2mw^2}=8.6\times10^{14}\ \text{s}^{-1}.
$$

The leakage current density is $J\approx en\nu P$, which is about 2 A/cm².

For comparison, take a single film of the seed material, 1.085 nm thick, and hold the voltage and electron density fixed. It has the same capacitance, but the same estimate gives $P=8.7\times10^{-6}$ and a leakage of about $10^4$ A/cm². The greater physical thickness of the stack outweighs the lower barrier and lighter mass of its upper film.

The WKB formula omits reflection factors at the interfaces. Solving the wave equation through thin slices of the barrier, with the wavefunction and its derivative divided by mass matched at each boundary, gives transmissions 3.7 times larger for both films. That calculation assumes a mass of 0.5 on both sides of the barrier and an incident kinetic energy of 1.78 eV, the energy of the box state. The omission thus changes the currents by a factor of a few, while the ratio between the films is less affected by it. The assumed barriers and masses can matter more. With an upper barrier of 1.2 or 1.8 eV instead of 1.5 eV, the WKB estimate for the stack becomes about 20 or 0.4 A/cm², so the currents above are only rough indications. Leakage through defects is left out and may exceed direct tunnelling in a poor film.
